**Energy and efficiency of an ideal antiferroelectric double loop**

For forward field $E_F$, backward field $E_A$ and switching polarization $P_s$, one lobe takes in $E_FP_s$ and returns $E_AP_s$, so the efficiency is $E_A/E_F$. With 0.30 MV/cm, 0.20 MV/cm and 40 µC/cm² the output shows 8.00 J/cm³ recoverable and 66.7 % efficiency. The program drives three-state switching elements through field sweeps, sums the work $E\,dD$ step by step, and asserts agreement with the formulas for two peak fields and a full bipolar cycle. It also asserts that nothing is stored when the peak stays below $E_F$. Further assertions cover an added linear response, a Gaussian spread of switching fields, remanence, and a linear capacitor with the same end point. A separate time integration of the discharge through 100 Ω and 1000 Ω delivers 9.085 J/cm³ in both cases, in agreement with the formula including the linear part. The figures for leakage, heating and breakdown are estimates from rough material values and are not tested. The change of the recoverable energy on heating also rests on the assumption that both switching fields fall by the same amount. The recoverable energy of the ideal loop follows the backward field, which may barely move or even rise on warming, so the sign of this change is not established.

## Program and output

```python
"""
Ideal square double loop of an antiferroelectric: result under test.
  input energy        W_in  = E_F * P_s
  recoverable energy  W_rec = E_A * P_s
  efficiency          eta   = E_A / E_F
E_F: forward switching field (rising field, P jumps from 0 to P_s)
E_A: backward switching field (falling field, P drops from P_s to 0)
Working units: field MV/cm, polarization uC/cm2, energy density J/cm3
(1 MV/cm * 1 uC/cm2 = 1 J/cm3).
The formulas are compared with work summed along simulated field sweeps
and with the energy delivered to a resistor in a simulated discharge.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.stats import norm

# Data of the exercise, in SI, converted once
forward_SI, backward_SI, polarization_SI = 30e6, 20e6, 0.4
E_F = forward_SI / 1e8
E_A = backward_SI / 1e8
P_s = polarization_SI * 100

# Example film; rough assumed material values, meant only as orders of
# magnitude for PbZrO3 films, which vary widely with preparation
E_peak = 0.35               # MV/cm
thickness_nm = 500.0
side_um = 100.0
eps_r = 200.0               # linear relative permittivity
field_spread = 0.03         # MV/cm, standard deviation
P_rem = 2.0                 # uC/cm2
heat_capacity = 2.7         # J/(cm3 K)
leakage = 1e-5              # A/cm2
lobe_time = 0.5e-3          # s
E_breakdown = 0.7           # MV/cm
T_use, T_transition = 300.0, 505.0   # K

# Linear slope dD/dE in uC/cm2 per MV/cm
slope = eps_r * epsilon_0 * 1e10
N = 4000


def lobe(peak):
    """Field sweep 0 -> peak -> 0 with N steps each way."""
    up = np.linspace(0.0, peak, N + 1)
    return np.concatenate([up, up[-2::-1]])


def work_steps(fields, forward, backward, weights, linear=0.0):
    """Work E dD in each step for three-state elements (-1, 0, +1)."""
    forward, backward, weights = map(np.atleast_1d,
                                     (forward, backward, weights))
    state = np.zeros(len(weights))
    D = np.empty(len(fields))
    for i, E in enumerate(fields):
        state = np.where((state > 0) & (E <= backward), 0.0, state)
        state = np.where((state < 0) & (E >= -backward), 0.0, state)
        state = np.where(E >= forward, 1.0, state)
        state = np.where(E <= -forward, -1.0, state)
        D[i] = state @ weights + linear * E
    return 0.5 * (fields[1:] + fields[:-1]) * np.diff(D)


def lobe_energies(peak, forward, backward, weights, linear=0.0):
    """Energy put in on the rising field, returned on the falling field."""
    w = work_steps(lobe(peak), forward, backward, weights, linear)
    return w[:N].sum(), -w[N:].sum()


# Formulas
W_in = E_F * P_s
W_rec = E_A * P_s
W_loss = W_in - W_rec
eta = E_A / E_F

# Ideal loop at two peak fields: the result must not depend on the peak.
# A jump is located to within one field step, hence the tolerance.
sweeps = {}
for peak in (E_peak, 0.50):
    tol = 1.01 * P_s * peak / N
    sweeps[peak] = lobe_energies(peak, E_F, E_A, P_s)
    assert abs(sweeps[peak][0] - W_in) < tol
    assert abs(sweeps[peak][1] - W_rec) < tol
    assert abs(sweeps[peak][1] / sweeps[peak][0] - eta) < 1e-3

# Below the forward field nothing is stored in the switching part
below = lobe_energies(0.29, E_F, E_A, P_s)
assert max(abs(below[0]), abs(below[1])) < 1e-12

# A full bipolar cycle loses twice the energy of one lobe
one = lobe(E_peak)
cycle_loss = work_steps(np.concatenate([one, -one[1:]]),
                        E_F, E_A, P_s).sum()
assert abs(cycle_loss - 2 * W_loss) < 4 * P_s * E_peak / N

# Linear capacitor with the same end point (E_F, P_s)
lin_in, lin_out = lobe_energies(E_F, E_F, E_A, 0.0, P_s / E_F)
assert abs(lin_out - 0.5 * E_F * P_s) < 1e-9
assert abs(lin_in - lin_out) < 1e-9

# Linear response added to the square loop
u_lin = 0.5 * slope * E_peak**2
u_vac = u_lin / eps_r
eta_lin = (W_rec + u_lin) / (W_in + u_lin)
with_lin = lobe_energies(E_peak, E_F, E_A, P_s, slope)
assert abs(with_lin[1] - (W_rec + u_lin)) < 1.01 * P_s * E_peak / N
assert abs(with_lin[1] / with_lin[0] - eta_lin) < 1e-3
assert eta_lin > eta

# Spread of switching fields: both fields of a region shift together
n_regions = 1000
shift = field_spread * norm.ppf((np.arange(n_regions) + 0.5) / n_regions)
spread_in, spread_out = lobe_energies(
    E_peak, E_F + shift, E_A + shift, np.full(n_regions, P_s / n_regions))
a = (E_peak - E_F) / field_spread
switched = norm.cdf(a)
spread_formula = P_s * (E_A * switched - field_spread * norm.pdf(a))
# tolerance: one region in a thousand plus one field step
assert abs(spread_out - spread_formula) < 0.02

# Remanence: a part of P_s returns only under a reversed field
rem_in, rem_out = lobe_energies(E_peak, np.array([E_F, E_F]),
                                np.array([E_A, -0.05]),
                                np.array([P_s - P_rem, P_rem]))
assert abs(rem_out - E_A * (P_s - P_rem)) < 1.01 * P_s * E_peak / N

# Discharge through a resistor, integrated in time (microseconds).
# The backward jump is smoothed symmetrically over a small field width.
d_cm = thickness_nm * 1e-7
area = (side_um * 1e-4)**2
volume = area * d_cm
width = 0.005


def load_energy(R):
    """Energy delivered to resistor R (ohm) per film volume, J/cm3."""
    def rhs(t, y):
        E = y[0]
        V = E * 1e6 * d_cm
        dDdE = slope + P_s / (2 * width) * (
            1 - np.tanh((E - E_A) / width)**2)
        return [-V / (R * area) / dDdE, V**2 / R / volume * 1e-6]
    tau = slope * R * area / (1e6 * d_cm)
    t_end = P_s * R * area / (E_A * 1e6 * d_cm) + 30 * tau
    sol = solve_ivp(rhs, (0, t_end), [E_peak, 0.0], method="LSODA",
                    rtol=1e-8, atol=1e-10, max_step=tau / 80)
    assert sol.success and abs(sol.y[0, -1]) < 1e-4
    return sol.y[1, -1]


load = {R: load_energy(R) for R in (100.0, 1000.0)}
for value in load.values():
    assert abs(value - (W_rec + u_lin)) < 5e-3

# Estimates of further neglected effects
# field_drop assumes an equal fall of both switching fields on heating;
# the backward field, which sets W_rec, may instead stay or rise
leak_loss = leakage * E_peak * 1e6 * lobe_time
heating = W_loss / heat_capacity
field_drop = 0.5 * (E_F + E_A) / (T_transition - T_use) * heating
W_drop = P_s * field_drop

print(f"Given: forward {forward_SI/1e6:.0f} MV/m, backward "
      f"{backward_SI/1e6:.0f} MV/m, P {polarization_SI:.1f} C/m2")
print(f"Forward field E_F = {E_F:.2f} MV/cm")
print(f"Backward field E_A = {E_A:.2f} MV/cm")
print(f"Switching polarization P_s = {P_s:.1f} uC/cm2")
print(f"Input energy W_in = {W_in:.2f} J/cm3")
print(f"Recoverable energy W_rec = {W_rec:.2f} J/cm3")
print(f"Recoverable energy, SI = {backward_SI*polarization_SI/1e6:.2f} MJ/m3")
print(f"Loss per lobe = {W_loss:.2f} J/cm3")
print(f"Efficiency = {100*eta:.1f} %")
for peak, (win, wout) in sweeps.items():
    print(f"Sweep to {peak:.2f} MV/cm: in {win:.3f}, out {wout:.3f} J/cm3")
print(f"Sweep to 0.29 MV/cm: out {abs(below[1]):.3f} J/cm3")
print(f"Bipolar cycle loss, summed = {cycle_loss:.3f} J/cm3")
print(f"Linear capacitor, same end point: out {lin_out:.2f} J/cm3")
print(f"Film thickness = {thickness_nm:.0f} nm, side = {side_um:.0f} um")
print(f"Drive peak = {E_peak:.2f} MV/cm = {E_peak*1e6*d_cm:.1f} V")
print(f"Recoverable energy of the film = {W_rec*volume*1e9:.1f} nJ")
print(f"Rough relative permittivity = {eps_r:.0f}")
print(f"Vacuum part of field energy at peak = {u_vac:.4f} J/cm3")
print(f"Linear energy at peak = {u_lin:.2f} J/cm3")
print(f"Recoverable with linear part = {W_rec+u_lin:.2f} J/cm3")
print(f"Efficiency with linear part = {100*eta_lin:.1f} %")
for R, value in load.items():
    print(f"Energy in {R:.0f} ohm load = {value:.3f} J/cm3")
print(f"Rough spread of switching fields = {field_spread:.2f} MV/cm")
print(f"Switched fraction with spread = {100*switched:.1f} %")
print(f"Recoverable with spread = {spread_out:.2f} J/cm3")
print(f"Efficiency with spread = {100*spread_out/spread_in:.1f} %")
print(f"Rough remanent polarization = {P_rem:.1f} uC/cm2")
print(f"First-lobe recoverable with remanence = {rem_out:.2f} J/cm3")
print(f"First-lobe efficiency with remanence = {100*rem_out/rem_in:.1f} %")
print(f"Rough leakage = {leakage:.0e} A/cm2, lobe {lobe_time*1e3:.1f} ms")
print(f"Leakage loss, held at peak = {leak_loss:.4f} J/cm3")
print(f"Rough heat capacity = {heat_capacity:.1f} J/(cm3 K)")
print(f"Adiabatic heating per lobe = {heating:.1f} K")
print(f"Use temperature = {T_use:.0f} K, rough transition "
      f"= {T_transition:.0f} K")
print(f"Assumed equal fall of both fields = {field_drop:.4f} MV/cm")
print(f"Fall of W_rec under this assumption = {W_drop:.2f} J/cm3")
print(f"Rough breakdown field = {E_breakdown:.1f} MV/cm")
print(f"Peak field / breakdown field = {E_peak/E_breakdown:.2f}")
print("verified")
```

It prints:

```
Given: forward 30 MV/m, backward 20 MV/m, P 0.4 C/m2
Forward field E_F = 0.30 MV/cm
Backward field E_A = 0.20 MV/cm
Switching polarization P_s = 40.0 uC/cm2
Input energy W_in = 12.00 J/cm3
Recoverable energy W_rec = 8.00 J/cm3
Recoverable energy, SI = 8.00 MJ/m3
Loss per lobe = 4.00 J/cm3
Efficiency = 66.7 %
Sweep to 0.35 MV/cm: in 12.000, out 7.999 J/cm3
Sweep to 0.50 MV/cm: in 11.997, out 8.002 J/cm3
Sweep to 0.29 MV/cm: out 0.000 J/cm3
Bipolar cycle loss, summed = 8.001 J/cm3
Linear capacitor, same end point: out 6.00 J/cm3
Film thickness = 500 nm, side = 100 um
Drive peak = 0.35 MV/cm = 17.5 V
Recoverable energy of the film = 40.0 nJ
Rough relative permittivity = 200
Vacuum part of field energy at peak = 0.0054 J/cm3
Linear energy at peak = 1.08 J/cm3
Recoverable with linear part = 9.08 J/cm3
Efficiency with linear part = 69.4 %
Energy in 100 ohm load = 9.085 J/cm3
Energy in 1000 ohm load = 9.085 J/cm3
Rough spread of switching fields = 0.03 MV/cm
Switched fraction with spread = 95.2 %
Recoverable with spread = 7.50 J/cm3
Efficiency with spread = 66.3 %
Rough remanent polarization = 2.0 uC/cm2
First-lobe recoverable with remanence = 7.60 J/cm3
First-lobe efficiency with remanence = 63.3 %
Rough leakage = 1e-05 A/cm2, lobe 0.5 ms
Leakage loss, held at peak = 0.0018 J/cm3
Rough heat capacity = 2.7 J/(cm3 K)
Adiabatic heating per lobe = 1.5 K
Use temperature = 300 K, rough transition = 505 K
Assumed equal fall of both fields = 0.0018 MV/cm
Fall of W_rec under this assumption = 0.07 J/cm3
Rough breakdown field = 0.7 MV/cm
Peak field / breakdown field = 0.50
verified
```
